# Axial strain and the band gap of semiconducting carbon nanotubes: a numerical check

```python
"""
Result under test: a semiconducting carbon nanotube (n,m) under axial strain eps has
    d(gap)/d(eps) = p * 3 t (1+nu) cos(3 theta)      (wide tube, uniform strain)
t: hopping, scaling as 1/length^2; nu: Poisson ratio; theta: angle of the
circumference from the zigzag direction; p = +1, -1 for n-m = 1, 2 (mod 3).
Also tested: next order in bond/diameter, twist, range of validity, and the change
when the two sublattices relax against each other (1+nu becomes 1-nu).
Axes: x along the circumference, y along the tube axis. Units: nm, eV.
"""
import numpy as np
from math import gcd, pi, sqrt, atan2, cos, sin, floor, exp
from scipy import constants as sc
from scipy.optimize import minimize_scalar, least_squares

T = 2.7            # hopping, eV (rough)
BOND = 0.142       # bond length, nm (rough)
NU = 0.2           # Poisson ratio (rough)
SIGMA_PI = -4.0    # ratio of sigma to pi hopping between p orbitals (rough)


def geometry(n, m):
    """Chiral angle, circumference, three bond vectors and the corner K."""
    theta = atan2(sqrt(3) * m, 2 * n + m)
    circ = sqrt(3) * BOND * sqrt(n * n + n * m + m * m)
    phi = pi / 2 - theta + 2 * pi * np.arange(3) / 3
    bonds = BOND * np.column_stack([np.cos(phi), np.sin(phi)])
    corner = np.linalg.solve(bonds[:2], [0.0, 2 * pi / 3])
    return theta, circ, bonds, corner


def family(n, m):
    return {1: 1, 2: -1}[(n - m) % 3]


def hoppings(bonds, diameter, beta, curved):
    if not curved:
        return T * (BOND / np.linalg.norm(bonds, axis=1)) ** beta
    # p orbitals along the local normals of a true cylinder, chord distances
    alpha = 2 * bonds[:, 0] / diameter
    sag = diameter / 2 * (1 - np.cos(alpha))
    chord = np.hypot(diameter * np.sin(alpha / 2), bonds[:, 1])
    along = -(sag / chord) ** 2
    return T * (BOND / chord) ** beta * (np.cos(alpha) + (SIGMA_PI - 1) * along)


def gap(n, m, eps=0.0, twist=0.0, nu=NU, beta=2.0, shift=(0.0, 0.0), curved=False):
    """Gap from deformed bonds and wavevectors quantised on the deformed tube."""
    _, circ, bonds, corner = geometry(n, m)
    F = np.array([[1 - nu * eps, twist], [0.0, 1 + eps]])
    new = bonds @ F.T + BOND * np.asarray(shift)
    new_circ = circ * (1 - nu * eps)
    hop = hoppings(new, new_circ / pi, beta, curved)
    k_corner = np.linalg.inv(F).T @ corner
    line = floor(k_corner[0] * new_circ / (2 * pi))
    best = np.inf
    for j in (line, line + 1):
        kx = 2 * pi * j / new_circ

        def square(x):
            phase = kx * new[:, 0] + (k_corner[1] + x) * new[:, 1]
            return abs(np.sum(hop * np.exp(1j * phase))) ** 2
        res = minimize_scalar(square, bounds=(-0.6 / BOND, 0.6 / BOND),
                              method="bounded", options={"xatol": 1e-10})
        best = min(best, 2 * sqrt(res.fun))
    return best


def slope(function, h=1e-5):
    return (function(h) - function(-h)) / (2 * h)


def cell_gap(n, m, eps):
    """Gap from diagonalising all atoms of one translation cell of the tube."""
    _, _, bonds, _ = geometry(n, m)
    new = bonds @ np.diag([1 - NU * eps, 1 + eps])
    hop = T * (BOND / np.linalg.norm(new, axis=1)) ** 2
    g = gcd(2 * n + m, 2 * m + n)
    t1, t2 = (2 * m + n) // g, -(2 * n + m) // g
    det = n * t2 - m * t1

    def fold(i, j):
        a, b = (i * t2 - j * t1) // det, (n * j - m * i) // det
        return (i - a * n - b * t1, j - a * m - b * t2), b
    span = range(-3 * (n + m), 3 * (n + m) + 1)
    sites = [(i, j) for i in span for j in span if fold(i, j)[0] == (i, j)]
    index = {s: k for k, s in enumerate(sites)}
    size = len(sites)
    assert size == abs(det)
    links = []
    for (i, j), row in index.items():
        for step, bond in (((0, 0), 1), ((1, 0), 2), ((0, 1), 0)):
            target, cells = fold(i + step[0], j + step[1])
            links.append((row, index[target], cells, hop[bond]))

    def at(kappa):
        H = np.zeros((2 * size, 2 * size), complex)
        for row, col, cells, value in links:
            H[row, size + col] -= value * np.exp(1j * kappa * cells)
        H = H + H.conj().T
        e = np.linalg.eigvalsh(H)
        return e[size] - e[size - 1]
    grid = np.linspace(0, pi, 41)
    k0 = grid[int(np.argmin([at(k) for k in grid]))]
    width = grid[1]
    return minimize_scalar(at, bounds=(k0 - width, k0 + width), method="bounded",
                           options={"xatol": 1e-8}).fun


def leading(n, m):
    return family(n, m) * 3 * T * (1 + NU) * cos(3 * geometry(n, m)[0])


def diameter(n, m):
    return geometry(n, m)[1] / pi


def refined(n, m):
    s2 = sin(3 * geometry(n, m)[0]) ** 2
    bracket = -(1 - NU) + (1 + NU) * (1 + s2) / 2
    return leading(n, m) + 2 * T * BOND / diameter(n, m) * bracket


def relax(n, m, eps):
    """Transverse strain and sublattice shift minimising the spring energy."""
    _, _, bonds, _ = geometry(n, m)
    r = (1 - NU) / (1 + NU)
    bend = r / (2 - r)          # 6 * angle constant / stretch constant

    def residuals(v):
        new = bonds @ np.diag([1 + v[0], 1 + eps]) / BOND + v[1:]
        c = new[:, 0] + 1j * new[:, 1]
        angles = np.angle(np.roll(c, -1) / c) - 2 * pi / 3
        return np.concatenate([abs(c) - 1, sqrt(bend / 3) * angles])
    v = least_squares(residuals, np.zeros(3), jac="3-point",
                      ftol=1e-15, xtol=1e-15, gtol=1e-15).x
    return -v[0] / eps, v[1:]


def relaxed_gap(n, m, eps, beta=2.0):
    nu, shift = relax(n, m, eps)
    return gap(n, m, eps, nu=nu, shift=shift, beta=beta)


def special_strain(n, m, low, high, count):
    """Tensile strain of largest gap (p=+1) or of closing (p=-1): estimate, scan."""
    p = family(n, m)
    guess = (1 if p > 0 else 2) * BOND / (
        3 * diameter(n, m) * (1 + NU) * cos(3 * geometry(n, m)[0]))
    grid = guess * np.linspace(low, high, count)
    values = p * np.array([gap(n, m, e) for e in grid])
    return guess, grid[int(np.argmax(values))]


# --- whole-cell diagonalisation against quantised wavevectors
for strain in (-0.01, 0.0, 0.01):
    assert abs(cell_gap(8, 4, strain) - gap(8, 4, strain)) < 1e-6

# --- slopes: leading law and next order, both families, many angles
for n, m in ((16, 0), (17, 0), (13, 6), (14, 6), (400, 0), (401, 0),
             (300, 149), (300, 151), (210, 200)):
    small = BOND / diameter(n, m)
    numeric = slope(lambda e: gap(n, m, e))
    assert abs(numeric - leading(n, m)) < 3 * T * small
    assert abs(numeric - refined(n, m)) < 3 * T * small ** 2
    assert abs(gap(n, m) / (2 * T * small) - 1) < small

# --- twist, hopping exponent, sublattice relaxation on a wide chiral tube
wide = (160, 60)
th = geometry(*wide)[0]
twist_slope = slope(lambda g: gap(*wide, twist=g))
assert abs(twist_slope / (family(*wide) * 3 * T * sin(3 * th)) - 1) < 0.02
ratio = slope(lambda e: gap(*wide, e, beta=3.0)) / slope(lambda e: gap(*wide, e))
assert abs(ratio - 1.5) < 1e-3
assert abs(relax(*wide, 1e-4)[0] - NU) < 1e-3
for tube in (wide, (401, 0)):
    value = slope(lambda e: relaxed_gap(*tube, e), 1e-4)
    law = family(*tube) * 3 * T * (1 - NU) * cos(3 * geometry(*tube)[0])
    assert abs(value / law - 1) < 0.02

# --- strain at which the slope reverses or the gap closes
for tube in ((100, 0), (101, 0)):
    guess, found = special_strain(*tube, 0.8, 1.2, 81)
    assert abs(found / guess - 1) < 0.03

# --- worked example
STRAIN, TEMP, KAPPA = 0.005, 300.0, 4.0
kT = sc.k * TEMP / sc.e
print(f"hopping t = {T} eV, bond d = {BOND} nm, nu = {NU}")
print(f"velocity 3td/(2 hbar) = {1.5*T*sc.e*BOND*1e-9/sc.hbar:.3e} m/s")
print(f"3t(1+nu) = {3*T*(1+NU):.3f} eV = {30*T*(1+NU):.1f} meV per %")
print(f"3t(1-nu), relaxed = {3*T*(1-NU):.3f} eV = {30*T*(1-NU):.1f} meV per %")
print(f"strain = {100*STRAIN:.2f} %, kT at {TEMP:.0f} K = {1000*kT:.2f} meV")
for n, m in ((16, 0), (17, 0), (13, 6)):
    th, D = geometry(n, m)[0], diameter(n, m)
    numeric = slope(lambda e: gap(n, m, e))
    rel = slope(lambda e: relaxed_gap(n, m, e), 1e-4)
    change = gap(n, m, STRAIN) - gap(n, m)
    print(f"tube ({n},{m}): p = {family(n, m):+d}, D = {D:.3f} nm")
    print(f"  theta = {np.degrees(th):.2f} deg, cos 3theta = {cos(3*th):.4f}")
    print(f"  gap: 2td/D = {2*T*BOND/D:.4f} eV, numeric = {gap(n, m):.4f} eV")
    print(f"  slope, leading law = {10*leading(n, m):.2f} meV per %")
    print(f"  slope, next order = {10*refined(n, m):.2f} meV per %")
    print(f"  slope, numeric = {10*numeric:.2f} meV per %")
    print(f"  slope, numeric, relaxed = {10*rel:.2f} meV per %")
    print(f"  gap change at strain = {1000*change:.2f} meV")
    print(f"  nonlinear part of it = {1000*(change-numeric*STRAIN):.3f} meV")
    print(f"  exp(-change/2kT) = {exp(-change/(2*kT)):.3f}")
for tube, name in (((16, 0), "slope reversal"), ((17, 0), "gap closing")):
    guess, found = special_strain(*tube, 0.5, 1.5, 201)
    print(f"{name} {tube}: law {100*guess:.2f} %, scan {100*found:.2f} %")
n, m = 17, 0
steep = slope(lambda e: gap(n, m, e, beta=3.0))
both = slope(lambda e: relaxed_gap(n, m, e, beta=3.0), 1e-4)
curved_slope = slope(lambda e: gap(n, m, e, curved=True))
print(f"(17,0) slope, exponent 3 = {10*steep:.2f} meV per %")
print(f"(17,0) slope, exponent 3, relaxed = {10*both:.2f} meV per %")
print(f"(17,0) gap shift by curvature, tilted pi orbitals only (not a real tube's shift) = {1000*(gap(n, m, curved=True)-gap(n, m)):.2f} meV")
print(f"(17,0) slope with curvature = {10*curved_slope:.2f} meV per %")
tw = gap(13, 6, twist=0.001) - gap(13, 6)
print(f"(13,6) gap change for twist 0.001 rad = {1000*tw:.2f} meV")
e2 = sc.e / (4 * pi * sc.epsilon_0) * 1e9
print(f"(17,0) e^2/(kappa_s D), kappa_s = {KAPPA:.0f}: {e2/(KAPPA*diameter(n, m)):.3f} eV")
print("verified")
```

It prints:

```
hopping t = 2.7 eV, bond d = 0.142 nm, nu = 0.2
velocity 3td/(2 hbar) = 8.737e+05 m/s
3t(1+nu) = 9.720 eV = 97.2 meV per %
3t(1-nu), relaxed = 6.480 eV = 64.8 meV per %
strain = 0.50 %, kT at 300 K = 25.85 meV
tube (16,0): p = +1, D = 1.253 nm
  theta = 0.00 deg, cos 3theta = 1.0000
  gap: 2td/D = 0.6122 eV, numeric = 0.6002 eV
  slope, leading law = 97.20 meV per %
  slope, next order = 95.98 meV per %
  slope, numeric = 96.00 meV per %
  slope, numeric, relaxed = 62.40 meV per %
  gap change at strain = 47.56 meV
  nonlinear part of it = -0.438 meV
  exp(-change/2kT) = 0.399
tube (17,0): p = -1, D = 1.331 nm
  theta = 0.00 deg, cos 3theta = 1.0000
  gap: 2td/D = 0.5761 eV, numeric = 0.5860 eV
  slope, leading law = -97.20 meV per %
  slope, next order = -98.35 meV per %
  slope, numeric = -98.37 meV per %
  slope, numeric, relaxed = -67.14 meV per %
  gap change at strain = -48.75 meV
  nonlinear part of it = 0.431 meV
  exp(-change/2kT) = 2.568
tube (13,6): p = +1, D = 1.317 nm
  theta = 17.99 deg, cos 3theta = 0.5881
  gap: 2td/D = 0.5822 eV, numeric = 0.5752 eV
  slope, leading law = 57.17 meV per %
  slope, next order = 58.29 meV per %
  slope, numeric = 58.16 meV per %
  slope, numeric, relaxed = 37.24 meV per %
  gap change at strain = 28.85 meV
  nonlinear part of it = -0.231 meV
  exp(-change/2kT) = 0.572
slope reversal (16, 0): law 3.15 %, scan 3.64 %
gap closing (17, 0): law 5.93 %, scan 6.70 %
(17,0) slope, exponent 3 = -147.56 meV per %
(17,0) slope, exponent 3, relaxed = -100.72 meV per %
(17,0) gap shift by curvature, tilted pi orbitals only (not a real tube's shift) = -82.05 meV
(17,0) slope with curvature = -97.22 meV per %
(13,6) gap change for twist 0.001 rad = 6.44 meV
(17,0) e^2/(kappa_s D), kappa_s = 4: 0.270 eV
verified
```
